# Pseudo-Arclength Tracing of a Folded Threshold-Selector Curve: a program that tests the result

```python
"""
Result under test: the static curve of a Joule-heated threshold selector in
series with a memory resistor folds in applied voltage. Newton iteration at
fixed voltage is singular at the folds; pseudo-arclength continuation is not.

Symbols: v = selector voltage (V), i = current (A), y = ln(i / 1 microampere),
w = applied voltage (V), r = memory resistance (ohm), T = temperature (K).
Conduction: i = G0*v*exp(-(EA-B*sqrt(v))/(k*T)).
Heat balance: T = T_AMB + R_TH*i*v. Circuit: w = v + r*i.
A curve point is z = (v, y, w). Selector parameters are illustrative.
At a mobility of 1 cm2/(V s), SIGMA0 needs about 6e21 carriers per cm3, far too
many for the isolated Coulomb centres that the conduction law assumes.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

KB = const.k / const.e
THICK = 50e-9
RADIUS = 20e-9
SIGMA0 = 1e5
EA = 0.35
EPS_R = 6.5
T_AMB = 300.0
R_TH = 3e6
R_LOW = 2500.0
R_HIGH = 1e5
V_SELECT = 1.8
DS = 0.05
UA = 1e-6
G0 = SIGMA0 * math.pi * RADIUS**2 / THICK
B = math.sqrt(const.e / (math.pi * const.epsilon_0 * EPS_R * THICK))


def residual(z, r):
    v, y, w = z
    i = UA * math.exp(y)
    temp = T_AMB + R_TH * i * v
    barrier = EA - B * math.sqrt(v)
    return np.array([y - math.log(G0 * v / UA) + barrier / (KB * temp),
                     w - v - r * i])


def jacobian(z, r):
    v, y, _ = z
    i = UA * math.exp(y)
    temp = T_AMB + R_TH * i * v
    barrier = EA - B * math.sqrt(v)
    g_v = (1 / v + B / (2 * math.sqrt(v) * KB * temp)
           + barrier * R_TH * i / (KB * temp**2))
    g_y = barrier * (temp - T_AMB) / (KB * temp**2)
    return np.array([[-g_v, 1 - g_y, 0.0], [-1.0, -r * i, 1.0]])


def tangent(z, r):
    rows = jacobian(z, r)
    direction = np.cross(rows[0], rows[1])
    return direction / np.linalg.norm(direction)


def newton_step(z, r):
    change = np.linalg.solve(jacobian(z, r)[:, :2], -residual(z, r))
    return np.array([z[0] + change[0], z[1] + change[1], z[2]])


def fixed_voltage_newton(v, y, w, r, limit=60):
    z = np.array([v, y, w])
    for count in range(1, limit + 1):
        try:
            new = newton_step(z, r)
        except np.linalg.LinAlgError:
            return z, count, "singular matrix"
        if not np.all(np.isfinite(new)) or new[0] <= 0 or abs(new[1]) > 30:
            return z, count, "left domain"
        size = np.linalg.norm(new - z)
        z = new
        if size < 1e-10:
            return z, count, "converged"
    return z, limit, "no convergence"


def arc_step(z, r, length):
    t = tangent(z, r)
    predicted = z + length * t
    new = predicted.copy()
    for count in range(1, 16):
        matrix = np.vstack([jacobian(new, r), t])
        rhs = np.append(residual(new, r), t @ (new - predicted))
        change = np.linalg.solve(matrix, -rhs)
        new = new + change
        if np.linalg.norm(change) < 1e-11:
            return new, count
    raise RuntimeError("arclength corrector did not converge")


def trace(r, y_end):
    z, _, status = fixed_voltage_newton(0.2, -5.0, 0.2, r)
    assert status == "converged"
    points, folds, most = [z], [], 0
    while z[1] < y_end:
        new, count = arc_step(z, r, DS)
        most = max(most, count)
        if tangent(z, r)[2] * tangent(new, r)[2] < 0:
            def voltage_component(s, base=z):
                return tangent(arc_step(base, r, s)[0], r)[2]
            s_fold = brentq(voltage_component, 0.0, DS, xtol=1e-13)
            folds.append(arc_step(z, r, s_fold)[0])
        points.append(new)
        z = new
        assert len(points) < 5000
    return np.array(points), folds, most


# Independent route: prescribe current and solve one scalar equation.
def selector_voltage(y, ambient=T_AMB, falling_kappa=False, gain=1.0):
    i = UA * math.exp(y)

    def mismatch(v):
        heat = R_TH * i * v
        temp = (ambient * math.exp(heat / ambient) if falling_kappa
                else ambient + heat)
        law = gain * G0 * v * math.exp(-(EA - B * math.sqrt(v)) / (KB * temp))
        return math.log(law / i)
    return brentq(mismatch, 1e-8, 4.0, xtol=1e-14, rtol=1e-14)


def applied_voltage(y, r, **options):
    return selector_voltage(y, **options) + r * UA * math.exp(y)


def current_log(w, r, low=-6.0, high=6.2):
    return brentq(lambda y: applied_voltage(y, r) - w, low, high, xtol=1e-13)


def scanned_folds(**options):
    ys = np.linspace(-3, 6.2, 900)
    ws = np.array([applied_voltage(y, R_LOW, **options) for y in ys])
    slope = np.diff(ws)
    return [(ws[j + 1], math.exp(ys[j + 1]))
            for j in range(len(slope) - 1) if slope[j] * slope[j + 1] < 0]


def temperature(z):
    return T_AMB + R_TH * UA * math.exp(z[1]) * z[0]


points, folds, most_iterations = trace(R_LOW, 5.9)
assert len(folds) == 2
upper, lower = folds
assert upper[2] > lower[2] and upper[1] < lower[1]
assert upper[2] < V_SELECT
assert most_iterations <= 6
assert np.all(np.diff(points[:, 1]) > 0)
for z in points:
    assert abs(z[0] - selector_voltage(z[1])) < 1e-9
    assert EA - B * math.sqrt(z[0]) > 0
    full = np.vstack([jacobian(z, R_LOW), tangent(z, R_LOW)])
    assert np.linalg.det(full) > 1 / z[0]

# Derivatives and the determinant-slope relation against finite differences.
for z in points[10::35]:
    numeric = np.zeros((2, 3))
    for col in range(3):
        h = np.zeros(3)
        h[col] = 1e-5
        numeric[:, col] = (residual(z + h, R_LOW)
                           - residual(z - h, R_LOW)) / 2e-5
    jac = jacobian(z, R_LOW)
    assert np.allclose(jac, numeric, rtol=1e-5, atol=1e-6)
    slope = (applied_voltage(z[1] + 1e-4, R_LOW)
             - applied_voltage(z[1] - 1e-4, R_LOW)) / 2e-4
    assert abs(np.linalg.det(jac[:, :2]) / (-jac[0, 0]) - slope) < 1e-6

# Fold positions from extremizing the prescribed-current curve.
for z, sign in ((upper, -1), (lower, 1)):
    best = minimize_scalar(lambda y: sign * applied_voltage(y, R_LOW),
                           bounds=(z[1] - 0.4, z[1] + 0.4), method="bounded",
                           options={"xatol": 1e-9})
    assert abs(sign * best.fun - z[2]) < 1e-10
    assert abs(best.x - z[1]) < 1e-5

# A warm-started fixed-voltage step is thrown by the inverse curve slope.
y0 = upper[1] - 0.3
start = np.array([selector_voltage(y0), y0,
                  applied_voltage(y0, R_LOW) + 0.005])
slope = (applied_voltage(y0 + 1e-4, R_LOW)
         - applied_voltage(y0 - 1e-4, R_LOW)) / 2e-4
assert abs(newton_step(start, R_LOW)[1] - y0 - 0.005 / slope) < 1e-5

# Quadratic fold, merging roots, and Newton behaviour on and beyond the fold.
h = 3e-3
curvature = -(applied_voltage(upper[1] + h, R_LOW)
              - 2 * applied_voltage(upper[1], R_LOW)
              + applied_voltage(upper[1] - h, R_LOW)) / (2 * h**2)
assert curvature > 0
gap = 1e-5
left = current_log(upper[2] - gap, R_LOW, -6, upper[1])
right = current_log(upper[2] - gap, R_LOW, upper[1], lower[1])
predicted_split = 2 * math.sqrt(gap / curvature)
assert abs((right - left) / predicted_split - 1) < 0.01

z = np.array([selector_voltage(upper[1] - 0.1), upper[1] - 0.1, upper[2]])
ratios = []
for _ in range(14):
    error = abs(z[1] - upper[1])
    z = newton_step(z, R_LOW)
    if 1e-4 < error < 3e-3:
        ratios.append(abs(z[1] - upper[1]) / error)
assert len(ratios) >= 3 and max(abs(q - 0.5) for q in ratios) < 0.02

eta = 1e-4
y0 = upper[1] - 3 * eta
z = np.array([selector_voltage(y0), y0, upper[2] + curvature * eta**2])
model_x, actual_path, model_path = -3.0, [], []
for _ in range(5):
    z = newton_step(z, R_LOW)
    model_x = (model_x - 1 / model_x) / 2
    actual_path.append((z[1] - upper[1]) / eta)
    model_path.append(model_x)
assert np.max(np.abs(np.array(actual_path) - model_path)) < 0.05


def voltage_sweep(step, fold, upward):
    sign = 1 if upward else -1
    if upward:
        w = math.floor(10 * fold[2]) / 10 - 0.1
        y = current_log(w, R_LOW, -6, upper[1])
    else:
        w = math.ceil(10 * fold[2]) / 10
        y = current_log(w, R_LOW, lower[1], 6.2)
    first, v = w, selector_voltage(y)
    for number in range(1, 5000):
        w = first + sign * number * step
        z, count, status = fixed_voltage_newton(v, y, w, R_LOW)
        if sign * (w - fold[2]) > 0:
            return w, count, status, math.exp(z[1])
        assert status == "converged"
        assert sign * (z[1] - fold[1]) < 0
        v, y = z[0], z[1]
    raise RuntimeError("sweep did not reach the fold")


sweeps = [(s, voltage_sweep(s, upper, True)) for s in (5e-3, 1e-3, 1e-4)]
down_sweep = voltage_sweep(1e-3, lower, False)
for _, (_, _, status, current) in sweeps:
    assert status != "converged" or current > math.exp(lower[1])
assert down_sweep[2] != "converged" or down_sweep[3] < math.exp(upper[1])

# Three coexisting states and their thermal stability when the voltage follows
# instantly (no capacitance across the selector).
w_mid = 0.5 * (upper[2] + lower[2])
state_logs = [current_log(w_mid, R_LOW, *pair) for pair in
              ((-6, upper[1]), (upper[1], lower[1]), (lower[1], 6.2))]
assert np.count_nonzero(np.diff(np.sign(points[:, 2] - w_mid))) == 3


def net_heat(temp):
    def circuit(v):
        i = G0 * v * math.exp(-(EA - B * math.sqrt(v)) / (KB * temp))
        return w_mid - v - R_LOW * i
    v = brentq(circuit, 1e-9, w_mid, xtol=1e-14)
    return v * (w_mid - v) / R_LOW - (temp - T_AMB) / R_TH


states = []
for y in state_logs:
    v = selector_voltage(y)
    temp = temperature((v, y, w_mid))
    rate = (net_heat(temp + 0.01) - net_heat(temp - 0.01)) / 0.02
    states.append((math.exp(y), v, temp, rate))
assert states[0][3] < 0 < states[1][3] and states[2][3] < 0

# Largest series resistance that still permits a fold.
ys = np.linspace(-3, 6.2, 1500)
vs = np.array([selector_voltage(y) for y in ys])
r_critical = -np.min(np.diff(vs) / np.diff(UA * np.exp(ys)))
assert len(trace(0.97 * r_critical, 5.0)[1]) == 2
assert len(trace(1.03 * r_critical, 5.0)[1]) == 0
assert len(trace(R_HIGH, 3.0)[1]) == 0

i_on = math.exp(current_log(V_SELECT, R_LOW))
i_high = math.exp(current_log(V_SELECT, R_HIGH))
i_half = math.exp(current_log(V_SELECT / 2, R_LOW))
t_on = T_AMB + R_TH * UA * i_on * selector_voltage(math.log(i_on))

# Thermally assisted tunnelling through a sharp triangular barrier, not the
# rounded Coulomb barrier of the conduction law. The largest net exponent below
# the barrier top is found; its exponential is not a thermally averaged gain.
field_nm = upper[0] / (THICK * 1e9)
t_fold = temperature(upper)
wave = 2e-9 * math.sqrt(2 * const.m_e * const.e) / const.hbar


def emission_gain(depth):
    action = wave * quad(lambda x: math.sqrt(max(depth - field_nm * x, 0)),
                         0, depth / field_nm)[0]
    return depth / (KB * t_fold) - action


best = minimize_scalar(lambda q: -emission_gain(q), bounds=(1e-6, 0.1),
                       method="bounded", options={"xatol": 1e-9})
tunnel_exponent = ((const.hbar * const.e * field_nm * 1e9)**2
                   / (24 * const.m_e * (const.k * t_fold)**3))
assert abs(-best.fun / tunnel_exponent - 1) < 1e-3
warm = scanned_folds(ambient=358.0)
kappa = scanned_folds(falling_kappa=True)
tunnel = scanned_folds(gain=math.exp(tunnel_exponent))


def show_folds(label, found):
    print(f"{label}: {len(found)} turning points")
    for w, current in found:
        print(f"  W = {w:.4f} V, I = {current:.2f} uA")


print(f"thickness {THICK*1e9:.0f} nm, channel radius {RADIUS*1e9:.0f} nm")
print(f"conductivity prefactor {SIGMA0:.1e} S/m; G0 {G0*1e3:.4f} mS")
print(f"barrier {EA:.2f} eV; relative permittivity {EPS_R:.1f}")
print(f"barrier lowering at 1 V: {B:.4f} eV")
print(f"ambient {T_AMB:.0f} K; thermal resistance {R_TH:.1e} K/W")
print(f"memory low/high: {R_LOW/1e3:.1f} / {R_HIGH/1e3:.0f} kohm")
print(f"arc step {DS:.2f}; curve points {len(points)}")
print(f"largest corrector count {most_iterations}")
for name, z in (("upper-voltage turn", upper), ("lower-voltage turn", lower)):
    jac = jacobian(z, R_LOW)
    full = np.vstack([jac, tangent(z, R_LOW)])
    print(f"{name}: W {z[2]:.6f} V, I {math.exp(z[1]):.4f} uA")
    print(f"  selector {z[0]:.5f} V, T {temperature(z):.2f} K")
    print(f"  |det J| {abs(np.linalg.det(jac[:, :2])):.1e}, "
          f"det augmented {np.linalg.det(full):.4f}")
print(f"fold voltage window {(upper[2]-lower[2])*1e3:.2f} mV")
print(f"upper-turn curvature c {curvature:.5f} V")
print(f"root split in y, {gap*1e6:.0f} uV below turn: {right-left:.6f}")
print(f"  square-root prediction {predicted_split:.6f}")
print(f"Newton error ratio at turn {ratios[-1]:.5f}")
print("Newton x/eta:", " ".join(f"{x:.3f}" for x in actual_path))
print("map x/eta:   ", " ".join(f"{x:.3f}" for x in model_path))
for step, (w, count, status, current) in sweeps:
    print(f"up step {step*1e3:.1f} mV: first W past turn {w:.4f} V")
    print(f"  {status}, {count} iterations, last I {current:.3g} uA")
w, count, status, current = down_sweep
print(f"down step 1.0 mV: first W past turn {w:.4f} V")
print(f"  {status}, {count} iterations, last I {current:.3g} uA")
print(f"three states at W = {w_mid:.5f} V")
for current, v, temp, rate in states:
    print(f"  I {current:.3f} uA, V {v:.4f} V, T {temp:.1f} K, "
          f"heat slope {rate*1e6:.4f} uW/K")
print(f"critical series resistance {r_critical/1e3:.3f} kohm")
print(f"at {V_SELECT:.1f} V: low-R {i_on:.2f} uA, high-R {i_high:.3f} uA")
print(f"selected low-R temperature {t_on:.1f} K")
print(f"half-select current {i_half:.4f} uA; ratio {i_on/i_half:.1f}")
print(f"field at upper turn {field_nm*10:.4f} MV/cm")
print(f"triangular barrier: exp(peak net exponent) {math.exp(tunnel_exponent):.4f}")
show_folds("ambient 358 K", warm)
show_folds("conductivity proportional to 1/T", kappa)
show_folds("current times constant exp(peak net exponent)", tunnel)
print("every check passed")
```

Output:

```
thickness 50 nm, channel radius 20 nm
conductivity prefactor 1.0e+05 S/m; G0 2.5133 mS
barrier 0.35 eV; relative permittivity 6.5
barrier lowering at 1 V: 0.1331 eV
ambient 300 K; thermal resistance 3.0e+06 K/W
memory low/high: 2.5 / 100 kohm
arc step 0.05; curve points 229
largest corrector count 3
upper-voltage turn: W 1.662733 V, I 15.2858 uA
  selector 1.62452 V, T 374.50 K
  |det J| 1.1e-14, det augmented 2.9202
lower-voltage turn: W 1.502221 V, I 108.9141 uA
  selector 1.22994 V, T 701.87 K
  |det J| 9.3e-16, det augmented 3.4854
fold voltage window 160.51 mV
upper-turn curvature c 0.09404 V
root split in y, 10 uV below turn: 0.020625
  square-root prediction 0.020625
Newton error ratio at turn 0.50000
Newton x/eta: -1.333 -0.292 1.568 0.465 -0.842
map x/eta:    -1.333 -0.292 1.568 0.465 -0.842
up step 5.0 mV: first W past turn 1.6650 V
  converged, 57 iterations, last I 258 uA
up step 1.0 mV: first W past turn 1.6630 V
  no convergence, 60 iterations, last I 13.9 uA
up step 0.1 mV: first W past turn 1.6628 V
  no convergence, 60 iterations, last I 15.4 uA
down step 1.0 mV: first W past turn 1.5020 V
  no convergence, 60 iterations, last I 103 uA
three states at W = 1.58248 V
  I 6.065 uA, V 1.5673 V, T 328.5 K, heat slope -0.1546 uW/K
  I 43.073 uA, V 1.4748 V, T 490.6 K, heat slope 0.1076 uW/K
  I 205.530 uA, V 1.0687 V, T 958.9 K, heat slope -0.1709 uW/K
critical series resistance 5.941 kohm
at 1.8 V: low-R 330.07 uA, high-R 3.428 uA
selected low-R temperature 1265.3 K
half-select current 0.4059 uA; ratio 813.3
field at upper turn 0.3249 MV/cm
triangular barrier: exp(peak net exponent) 1.1049
ambient 358 K: 2 turning points
  W = 1.4250 V, I = 32.72 uA
  W = 1.4115 V, I = 76.51 uA
conductivity proportional to 1/T: 2 turning points
  W = 1.6245 V, I = 11.64 uA
  W = 1.1906 V, I = 147.29 uA
current times constant exp(peak net exponent): 2 turning points
  W = 1.6289 V, I = 15.50 uA
  W = 1.4730 V, I = 108.36 uA
every check passed
```
